# Choosing k-points for a tight-binding insulator in a finite electric field: a numerical check

```python
"""
Result under test: a tight-binding insulator in a uniform field, described by
the enthalpy  F = mean_k <u_k|H_k|u_k> + e*field*X  with the discretised
Berry-phase centre  X = -(a/2pi) Im ln prod_k <u_k|u_k+1>,  has a local minimum
only below a critical field
    E_c = (2 pi G / (e N a)) * (1 + c/N + O(1/N^2)),  c = (pi/a) sqrt(G''/G).
Symbols: N k-points along the field, a period, G minimum direct gap, G'' its
curvature in k, lam = N*e*field*a/(2 pi), u_k filled state, v_k empty state,
z_k complex amplitude of v_k mixed into u_k.
Units: eV, nm, V/nm (so e = 1); 1 V/nm = 10 MV/cm.
Model: two sites per cell at 0 and D_SITE, energies -delta and +delta,
hoppings t1 (inside the cell) and t2 (between cells).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

A_CELL = 0.52
D_SITE = 0.24
AREA = 0.09
MODEL = (1.69, 1.3, 1.1)          # delta, t1, t2 in eV
TWIST = np.array([1.0, np.exp(-2j * np.pi * D_SITE / A_CELL)])
TWO_PI = 2 * np.pi


def bloch_hamiltonian(k, model):
    delta, t1, t2 = model
    h = np.zeros((len(k), 2, 2), complex)
    h[:, 0, 0] = -delta
    h[:, 1, 1] = delta
    h[:, 0, 1] = (t1 * np.exp(1j * k * D_SITE)
                  + t2 * np.exp(1j * k * (D_SITE - A_CELL)))
    h[:, 1, 0] = np.conj(h[:, 0, 1])
    return h


def zero_field(n, model):
    h = bloch_hamiltonian(TWO_PI * np.arange(n) / (n * A_CELL), model)
    return h, np.linalg.eigh(h)[1][:, :, 0]


def forward(w):
    """States at the next k-point, with the boundary phase at the zone end."""
    out = np.roll(w, -1, axis=0)
    out[-1] = out[-1] * TWIST
    return out


def dot(p, q):
    return np.sum(np.conj(p) * q, axis=1)


def links(u):
    return dot(u, forward(u))


def centre(u):
    return -A_CELL / TWO_PI * np.angle(np.prod(links(u)))


def band_energies(h, u):
    return dot(u, np.einsum('kij,kj->ki', h, u)).real


def enthalpy(h, u, field):
    return band_energies(h, u).mean() + field * centre(u)


def coupling(n, field):
    return n * field * A_CELL / TWO_PI


def empty_states(u):
    return np.stack([-np.conj(u[:, 1]), np.conj(u[:, 0])], axis=1)


def rotate(u, v, z):
    return (u + z[:, None] * v) / np.sqrt(1 + np.abs(z)**2)[:, None]


def expansion(h, u, lam):
    """N*F = const + 2 Re sum(conj(z) g) + w.K.w, with w = (Re z, Im z)."""
    n = len(u)
    v = empty_states(u)
    uf, vf = forward(u), forward(v)
    s = dot(u, uf)
    b = dot(v, uf) / s
    c = dot(u, vf) / s
    kappa = dot(v, vf) / s - b * c
    c_prev = np.roll(c, 1)
    hu = np.einsum('kij,kj->ki', h, u)
    g = dot(v, hu) + 0.5j * lam * (b - np.conj(c_prev))
    diff = band_energies(h, v) - dot(u, hu).real
    p = np.diag(diff).astype(complex)
    i = np.arange(n)
    j = (i + 1) % n
    p[i, j] += 0.5j * lam * kappa
    p[j, i] += np.conj(0.5j * lam * kappa)
    q = -0.5j * lam * (c_prev**2 - np.conj(b)**2)
    qr, qi = np.diag(q.real), np.diag(q.imag)
    hess = np.block([[p.real + qr, -p.imag - qi],
                     [p.imag - qi, p.real - qr]])
    return v, g, hess


def stationary(h, u, lam):
    """Newton search; returns the state and the lowest Hessian eigenvalue."""
    n = len(u)
    for _ in range(40):
        v, g, hess = expansion(h, u, lam)
        if np.abs(g).max() < 1e-10:
            return u, np.linalg.eigvalsh(hess)[0]
        w = -np.linalg.solve(hess, np.concatenate([g.real, g.imag]))
        z = w[:n] + 1j * w[n:]
        z = z * min(1.0, 0.5 / np.abs(z).max())
        u = rotate(u, v, z)
    return None, -1.0


def minimum_gap(model):
    delta, t1, t2 = model
    return 2 * np.sqrt(delta**2 + (t1 - t2)**2)


def critical_field(n, model):
    """Follow the minimum upward in field, then bisect on its stability."""
    h, u = zero_field(n, model)
    guess = TWO_PI * minimum_gap(model) / (n * A_CELL)
    low, high = 0.0, None
    for step in range(1, 61):
        trial = 0.05 * step * guess
        new, lowest = stationary(h, u, coupling(n, trial))
        if lowest <= 0:
            high = trial
            break
        low, u = trial, new
    assert high is not None
    for _ in range(22):
        mid = 0.5 * (low + high)
        new, lowest = stationary(h, u, coupling(n, mid))
        if lowest > 0:
            low, u = mid, new
        else:
            high = mid
    return low, h, u


def change(h, old, new, lam):
    """Change of N*F and link phases, following the phase continuously."""
    turn = np.angle(links(new) / links(old))
    de = np.sum(band_energies(h, new) - band_energies(h, old))
    return de - lam * turn.sum(), turn


def descend(h, u, lam, max_steps=6000):
    """Preconditioned descent; stops at a minimum or after one quantum."""
    levels = np.linalg.eigvalsh(h)
    scale = levels[:, 1] - levels[:, 0]
    total = 0.0
    for step in range(max_steps):
        v, g, _ = expansion(h, u, lam)
        if np.abs(g).max() < 1e-7:
            return 'minimum', u, step, total
        z = -0.8 * g / scale
        z = z * min(1.0, 0.3 / np.abs(z).max())
        for _ in range(50):
            new = rotate(u, v, z)
            dw, turn = change(h, u, new, lam)
            slope = 2 * np.sum((np.conj(z) * g).real)
            if np.abs(turn).max() < 1 and dw <= 1e-4 * slope + 1e-12:
                break
            z = 0.5 * z
        u = new
        total += turn.sum()
        if abs(total) > TWO_PI:
            return 'runaway', u, step + 1, total
    return 'undecided', u, max_steps, total


def induced_shift(n, field):
    h, u = zero_field(n, MODEL)
    new, lowest = stationary(h, u, coupling(n, field))
    assert lowest > 0
    return centre(new) - centre(u)


def open_chain_dipole(cells, field):
    """Sum of <x> over filled states of a finite chain in a real potential."""
    delta, t1, t2 = MODEL
    x = np.repeat(np.arange(cells) * A_CELL, 2)
    x[1::2] += D_SITE
    x = x - x.mean()
    hop = np.where(np.arange(2 * cells - 1) % 2 == 0, t1, t2)
    onsite = np.tile([-delta, delta], cells) + field * x
    h = np.diag(onsite) + np.diag(hop, 1) + np.diag(hop, -1)
    psi = np.linalg.eigh(h)[1][:, :cells]
    return np.sum(x[:, None] * psi**2)


def tunnel_exponent(field):
    """Twice the decay integral over the tilted gap (imaginary-k area)."""
    t1, t2 = MODEL[1:]
    g0 = minimum_gap(MODEL)
    end = np.arccosh(1 + g0**2 / (8 * t1 * t2)) / A_CELL

    def width(q):
        rest = g0**2 - 8 * t1 * t2 * (np.cosh(q * A_CELL) - 1)
        return np.sqrt(max(rest, 0.0))
    return 2 / field * quad(width, 0, end)[0]


def transfer_growth(field):
    """2 ln of the transfer-matrix norm across the tilted gap."""
    delta, t1, t2 = MODEL
    half = int(minimum_gap(MODEL) / (2 * field * A_CELL))
    site_a, site_b = np.array([1.0, 0.0]), np.array([0.0, 1.0])
    for cell in range(-half, half + 1):
        xa = cell * A_CELL - D_SITE / 2
        xb = xa + D_SITE
        new_b = ((delta - field * xa) * site_a - t2 * site_b) / t1
        new_a = ((-delta - field * xb) * new_b - t1 * site_a) / t2
        site_a, site_b = new_a, new_b
    return np.log(np.sum(site_a**2) + np.sum(site_b**2))


rng = np.random.default_rng(5)
gap = minimum_gap(MODEL)

# Gap, curvature and reduced mass from the diagonalised Hamiltonian.
dk = 1e-2
lev = np.linalg.eigvalsh(bloch_hamiltonian(
    np.pi / A_CELL + np.array([-dk, 0, dk]), MODEL))
direct = lev[:, 1] - lev[:, 0]
curvature = (direct[0] - 2 * direct[1] + direct[2]) / dk**2
assert abs(direct[1] - gap) < 1e-10
assert abs(curvature * gap / (4 * MODEL[1] * MODEL[2] * A_CELL**2) - 1) < 1e-3
hbar2_m = const.hbar**2 / const.m_e / const.e * 1e18
mass = hbar2_m / curvature
c_theory = np.pi / A_CELL * np.sqrt(curvature / gap)

# Gradient and Hessian against finite differences of the enthalpy.
h8, u8 = zero_field(8, MODEL)
noise = rng.normal(size=8) + 1j * rng.normal(size=8)
u8 = rotate(u8, empty_states(u8), 0.1 * noise)
lam8 = 2.0
v8, g8, k8 = expansion(h8, u8, lam8)
z8 = rng.normal(size=8) + 1j * rng.normal(size=8)
eps = 5e-4
up = change(h8, u8, rotate(u8, v8, eps * z8), lam8)[0]
down = change(h8, u8, rotate(u8, v8, -eps * z8), lam8)[0]
first = 2 * np.sum((np.conj(z8) * g8).real)
w8 = np.concatenate([z8.real, z8.imag])
second = 2 * w8 @ k8 @ w8
assert abs((up - down) / (2 * eps) - first) < 1e-3 * (1 + abs(first))
assert abs((up + down) / eps**2 - second) < 1e-3 * (1 + abs(second))

# Response against an open chain in a real linear potential.
weak = 0.02
odd = [(open_chain_dipole(m, weak) - open_chain_dipole(m, -weak)) / 2
       for m in (40, 60)]
shift_open = (odd[1] - odd[0]) / 20
shift_berry = (induced_shift(96, weak) - induced_shift(96, -weak)) / 2
assert abs(shift_berry / shift_open - 1) < 0.01

# The slope of the minimum enthalpy in the field is the centre.
h24, u24 = zero_field(24, MODEL)
f_val = []
for fld in (0.99, 1.01):
    st, low_eig = stationary(h24, u24, coupling(24, fld))
    assert low_eig > 0
    f_val.append(enthalpy(h24, st, fld))
st, low_eig = stationary(h24, u24, coupling(24, 1.0))
assert abs((f_val[1] - f_val[0]) / 0.02 - centre(st)) < 1e-5

# Flat bands: exact critical field set by the periodic distance.
flat = (MODEL[0], 0.0, 0.0)
flat_ec = critical_field(8, flat)[0]
moves = -(D_SITE / A_CELL + np.arange(8))
flat_theory = (TWO_PI * 2 * flat[0] / (8 * A_CELL)
               / np.sin(TWO_PI * moves / 8).max())
assert abs(flat_ec / flat_theory - 1) < 1e-5

# Critical fields of the dispersive chain and their scaling.
sizes = [12, 24, 48, 96]
found = {n: critical_field(n, MODEL) for n in sizes}
e_c = np.array([found[n][0] for n in sizes])
ratio = e_c * np.array(sizes) * A_CELL / (TWO_PI * gap)
slope_fit = np.polyfit(np.log(sizes), np.log(e_c), 1)[0]
assert abs(slope_fit + 1) < 0.1
excess = np.array(sizes) * (ratio - 1)
c_numeric = 2 * excess[3] - excess[2]
assert abs(c_numeric / c_theory - 1) < 0.05
other = (1.0, 1.3, 1.1)
other_gap = minimum_gap(other)
other_ratio = critical_field(96, other)[0] * 96 * A_CELL / (TWO_PI * other_gap)
other_theory = 1 + TWO_PI * np.sqrt(other[1] * other[2]) / other_gap / 96
assert abs(other_ratio / other_theory - 1) < 0.02

# Real-space position of the critical mode relative to the Wannier function.
n_mode = 48
ec48, h48, u48 = found[n_mode]
v48, _, k48 = expansion(h48, u48, coupling(n_mode, ec48))
soft = np.linalg.eigh(k48)[1][:, 0]
z48 = soft[:n_mode] + 1j * soft[n_mode:]
ang = np.angle(links(u48))
theta = (-np.concatenate([[0], np.cumsum(ang)[:-1]])
         + np.arange(n_mode) * ang.sum() / n_mode)
kk = TWO_PI * np.arange(n_mode) / (n_mode * A_CELL)
ring = n_mode * A_CELL


def ring_moment(w):
    total = 0
    for site, tau in enumerate((0.0, D_SITE)):
        x = np.arange(n_mode) * A_CELL + tau
        amp = np.exp(1j * np.outer(x, kk)) @ (w[:, site] * np.exp(1j * theta))
        total += np.sum(np.abs(amp)**2 * np.exp(2j * np.pi * x / ring))
    return total


mode_shift = np.angle(ring_moment(z48[:, None] * v48)
                      / ring_moment(u48)) / TWO_PI
assert abs(mode_shift + 0.25) < 0.03

# Direct minimisation just below and just above the critical field.
ec24 = found[24][0]
kick = 0.01 * (rng.normal(size=24) + 1j * rng.normal(size=24))
start = rotate(u24, empty_states(u24), kick)
below = descend(h24, start, coupling(24, 0.95 * ec24))
above = descend(h24, start, coupling(24, 1.05 * ec24))
newton, low_eig = stationary(h24, u24, coupling(24, 0.95 * ec24))
assert below[0] == 'minimum' and low_eig > 0
assert abs(centre(below[1]) - centre(newton)) < 1e-6
assert above[0] == 'runaway' and above[3] > 0

# Polarisation at the device field and the largest usable k-point number.
work = 0.3
to_uc = const.e * 1e14 * 1e6
shifts = np.array([induced_shift(n, work) for n in sizes])
pol = -2 * shifts / (A_CELL * AREA) * to_uc
error_ratio = (pol[2] - pol[1]) / (pol[3] - pol[2])
assert 3 < error_ratio < 5.5
chi = pol[3] * 1e-2 / (const.epsilon_0 * work * 1e9)
n_limit = TWO_PI * gap / (work * A_CELL) + c_theory
n_ok, n_bad = int(n_limit) - 5, int(n_limit) + 6
for n_try, expect in ((n_ok, True), (n_bad, False)):
    hn, un = zero_field(n_try, MODEL)
    assert (stationary(hn, un, coupling(n_try, work))[1] > 0) == expect

# Neglected effects.
growth = transfer_growth(0.15) - transfer_growth(0.3)
wkb = tunnel_exponent(0.15) - tunnel_exponent(0.3)
assert abs(growth / wkb - 1) < 0.05
expo = tunnel_exponent(work)
attempt = work * A_CELL * const.e / const.h
rate = attempt * np.exp(-expo)
mass_factor = np.exp(expo * (1 - np.sqrt(0.8)))
kt = const.k * 300 / const.e
eps_static, eps_el, gap_drop = 9.5, 5.3, 0.07     # rough inputs for GaN

print(f"period {A_CELL} nm, site separation {D_SITE} nm, area {AREA} nm2")
print(f"delta, t1, t2: {MODEL[0]}, {MODEL[1]}, {MODEL[2]} eV")
print(f"minimum direct gap G: {gap:.4f} eV")
print(f"gap curvature G'': {curvature:.4f} eV nm2")
print(f"reduced mass: {mass:.3f} electron masses")
print(f"gradient, formula: {first:.5f} eV")
print(f"gradient, finite difference: {(up - down) / (2 * eps):.5f} eV")
print(f"second derivative, formula: {second:.4f} eV")
print(f"second derivative, finite diff.: {(up + down) / eps**2:.4f} eV")
print(f"centre shift at 0.2 MV/cm, Berry N=96: {shift_berry:.4e} nm")
print(f"centre shift at 0.2 MV/cm, open chain: {shift_open:.4e} nm")
print(f"dF/d(field) at 10 MV/cm, N=24: {(f_val[1]-f_val[0])/0.02:.6f} nm")
print(f"centre X at 10 MV/cm, N=24: {centre(st):.6f} nm")
print(f"flat bands N=8, E_c found: {10 * flat_ec:.4f} MV/cm")
print(f"flat bands N=8, E_c formula: {10 * flat_theory:.4f} MV/cm")
for n, e, r in zip(sizes, e_c, ratio):
    print(f"N={n}: E_c {10*e:.3f} MV/cm, e E_c N a/(2 pi G) {r:.4f}")
print(f"fitted exponent of E_c against N: {slope_fit:.4f}")
print(f"correction c, formula: {c_theory:.4f}")
print(f"correction c, extrapolated from N=48,96: {c_numeric:.4f}")
print(f"second model (delta 1.0 eV), gap: {other_gap:.4f} eV")
print(f"second model N=96, scaled E_c found: {other_ratio:.4f}")
print(f"second model N=96, 1 + c/N: {other_theory:.4f}")
print(f"critical mode shift N=48: {mode_shift:.4f} ring lengths")
print(f"descent at 0.95 E_c, N=24: {below[0]}, {below[2]} steps")
print(f"descent at 1.05 E_c, N=24: {above[0]}, {above[2]} steps")
print(f"phase gained in runaway: {above[3] / TWO_PI:.3f} quanta")
print(f"device field: {10 * work:.1f} MV/cm")
for n, p in zip(sizes, pol):
    print(f"N={n}: induced polarisation {p:.5f} uC/cm2")
print(f"ratio of successive polarisation changes: {error_ratio:.3f}")
print(f"electronic susceptibility, N=96: {chi:.3f}")
print(f"largest usable N at device field, formula: {n_limit:.1f}")
print(f"stable at N={n_ok}, not stable at N={n_bad}")
print(f"tunnel exponent change 3 to 1.5 MV/cm, integral: {wkb:.3f}")
print(f"same from transfer matrix: {growth:.3f}")
print(f"tunnel exponent at device field: {expo:.2f}")
print(f"Bloch frequency at device field: {attempt:.3e} 1/s")
print(f"tunnel rate estimate per electron: {rate:.2e} 1/s")
print(f"rate factor if reduced mass is 20% lower: {mass_factor:.1f}")
print(f"tunnel exponent at E_c of N=24: {tunnel_exponent(ec24):.2f}")
print(f"rough GaN permittivities: static {eps_static}, electronic {eps_el}")
print(f"ionic/electronic polarisation: {(eps_static-eps_el)/(eps_el-1):.2f}")
print(f"rough gap drop, 0 to 300 K: {gap_drop} eV")
print(f"leading E_c change from it: {-100 * gap_drop / gap:.1f} %")
print(f"exp(-G/2kT) at 300 K: {np.exp(-gap / (2 * kt)):.1e}")
print("done: every assertion held")
```

Running it gives:

```
period 0.52 nm, site separation 0.24 nm, area 0.09 nm2
delta, t1, t2: 1.69, 1.3, 1.1 eV
minimum direct gap G: 3.4036 eV
gap curvature G'': 0.4544 eV nm2
reduced mass: 0.168 electron masses
gradient, formula: 0.42072 eV
gradient, finite difference: 0.42072 eV
second derivative, formula: 78.9034 eV
second derivative, finite diff.: 78.9034 eV
centre shift at 0.2 MV/cm, Berry N=96: -1.0247e-04 nm
centre shift at 0.2 MV/cm, open chain: -1.0251e-04 nm
dF/d(field) at 10 MV/cm, N=24: -0.000796 nm
centre X at 10 MV/cm, N=24: -0.000796 nm
flat bands N=8, E_c found: 54.5989 MV/cm
flat bands N=8, E_c formula: 54.5989 MV/cm
N=12: E_c 31.273 MV/cm, e E_c N a/(2 pi G) 0.9125
N=24: E_c 17.712 MV/cm, e E_c N a/(2 pi G) 1.0336
N=48: E_c 8.897 MV/cm, e E_c N a/(2 pi G) 1.0384
N=96: E_c 4.375 MV/cm, e E_c N a/(2 pi G) 1.0213
fitted exponent of E_c against N: -0.9506
correction c, formula: 2.2075
correction c, extrapolated from N=48,96: 2.2456
second model (delta 1.0 eV), gap: 2.0396 eV
second model N=96, scaled E_c found: 1.0337
second model N=96, 1 + c/N: 1.0384
critical mode shift N=48: -0.2500 ring lengths
descent at 0.95 E_c, N=24: minimum, 170 steps
descent at 1.05 E_c, N=24: runaway, 75 steps
phase gained in runaway: 1.039 quanta
device field: 3.0 MV/cm
N=12: induced polarisation 1.02741 uC/cm2
N=24: induced polarisation 1.04934 uC/cm2
N=48: induced polarisation 1.05509 uC/cm2
N=96: induced polarisation 1.05654 uC/cm2
ratio of successive polarisation changes: 3.950
electronic susceptibility, N=96: 3.978
largest usable N at device field, formula: 139.3
stable at N=134, not stable at N=145
tunnel exponent change 3 to 1.5 MV/cm, integral: 46.153
same from transfer matrix: 46.833
tunnel exponent at device field: 46.15
Bloch frequency at device field: 3.772e+13 1/s
tunnel rate estimate per electron: 3.41e-07 1/s
rate factor if reduced mass is 20% lower: 130.6
tunnel exponent at E_c of N=24: 7.82
rough GaN permittivities: static 9.5, electronic 5.3
ionic/electronic polarisation: 0.98
rough gap drop, 0 to 300 K: 0.07 eV
leading E_c change from it: -2.1 %
exp(-G/2kT) at 300 K: 2.6e-29
done: every assertion held
```
